# Tunnel Junction Noise from Forward and Backward Poisson Crossings

Take a tunnel junction biased so strongly that electrons cross it in one direction and none returns. Let the crossings be independent, with probability $\Gamma\,dt$ in each short interval $dt$. The number in $dt$ is then 0 or 1, with mean $\Gamma\,dt$ and variance $\Gamma\,dt-(\Gamma\,dt)^2$. Means and variances of independent intervals add, and the squared terms vanish in the sum as $dt\to0$. In a time $t$ the count $N$ therefore has

$$\langle N\rangle=\Gamma t,\qquad \mathrm{Var}\,N=\Gamma t .$$

This equality of mean and variance is the Poisson property. The mean current is $I=e\Gamma$, where $e>0$ is the elementary charge.

To turn the variance into a noise density, let $C(\tau)$ be the autocovariance of the current. Charges passing in separate intervals are independent, so $C(\tau)=K\delta(\tau)$, where each crossing is treated as instantaneous. The charge variance is the double time integral of $C$, which equals $Kt$. It is also $e^2\Gamma t$, so $K=e^2\Gamma$. The one-sided spectral density, defined for positive frequencies $f$, is

$$S=2\int_{-\infty}^{\infty}C(\tau)\,e^{2\pi i f\tau}\,d\tau=2e^2\Gamma=2eI .$$

The factor 2 places the power of negative frequencies on the positive side. This is full shot noise.

At lower bias some electrons return. Let $\Gamma_+$ be the rate from the left reservoir to the right one and $\Gamma_-$ the rate back. The transferred charge is $e(N_+-N_-)$. The means subtract, but the variances of independent counts add, because reversing the sign of a count leaves its variance unchanged:

$$I=e(\Gamma_+-\Gamma_-),\qquad S=2e^2(\Gamma_++\Gamma_-).$$

Here $I$ is counted positive along the electron flow from left to right; the conventional electric current points the other way. At zero bias the two rates are equal, so the mean current vanishes while the noise does not.

The relation between the rates comes from the reservoirs. Let both be in equilibrium at temperature $T$, with electrochemical potentials $\mu_L-\mu_R=eV$, and let $f_L(E)$ and $f_R(E)$ be their Fermi functions. To leading order in the tunnelling matrix elements $M_{lr}$, the golden rule gives

$$\Gamma_+=\frac{2\pi}{\hbar}\sum_{l,r}|M_{lr}|^2 f_L(E_l)\,[1-f_R(E_r)]\,\delta(E_l-E_r).$$

The electron needs a filled state to leave and an empty state to enter. Collect everything except the occupations in

$$g(E,V)=\frac{2\pi e^2}{\hbar}\sum_{l,r}|M_{lr}|^2\delta(E-E_l)\,\delta(E-E_r),$$

which has the unit of conductance. Since $|M_{rl}|^2=|M_{lr}|^2$, the same $g$ serves both directions:

$$\Gamma_+=\frac1{e^2}\int g\,f_L(1-f_R)\,dE,\qquad
\Gamma_-=\frac1{e^2}\int g\,f_R(1-f_L)\,dE .$$

A Fermi function obeys $f/(1-f)=e^{-(E-\mu)/kT}$. The ratio of the two integrands is therefore

$$\frac{f_L(1-f_R)}{f_R(1-f_L)}=e^{-(E-\mu_L)/kT}\,e^{(E-\mu_R)/kT}=e^{eV/kT}.$$

The energy has cancelled, so the same ratio holds for the integrals, whatever the form of $g(E,V)$:

$$\frac{\Gamma_+}{\Gamma_-}=e^{eV/kT}.$$

With $u=eV/2kT$, this gives $\Gamma_-=\Gamma_+e^{-2u}$. Dividing the noise by $2eI$, and then multiplying numerator and denominator by $e^{u}$,

$$\frac{S}{2eI}=\frac{\Gamma_++\Gamma_-}{\Gamma_+-\Gamma_-}
=\frac{1+e^{-2u}}{1-e^{-2u}}=\frac{e^u+e^{-u}}{e^u-e^{-u}}=\coth u,$$

and hence

$$\boxed{S=2eI\coth\frac{eV}{2kT}}.$$

The current-voltage curve need not be straight, since $I$ is the actual current at bias $V$. Reversing the bias reverses the sign of both $I$ and the hyperbolic cotangent, so $S$ stays positive.

In a magnetic junction an electron may also emit or absorb a magnon or a phonon of energy $\hbar\omega$. The ratio survives if these bosons have the temperature of the electrons. Let $n$ be their thermal occupation, with $(n+1)/n=e^{\hbar\omega/kT}$. A forward crossing with emission starts at $E$ and ends at $E-\hbar\omega$; its reverse absorbs the boson. The ratio of their weights is

$$\frac{f_L(E)[1-f_R(E-\hbar\omega)](n+1)}{f_R(E-\hbar\omega)[1-f_L(E)]\,n}
=e^{-(E-\mu_L)/kT}e^{(E-\hbar\omega-\mu_R)/kT}e^{\hbar\omega/kT}=e^{eV/kT}.$$

For a forward crossing with absorption, $\hbar\omega$ changes sign in the second exponential and the boson factor is inverted, so the product is the same.

For small bias, expand

$$\coth u=\frac{\cosh u}{\sinh u}=\frac{1+u^2/2+\dots}{u(1+u^2/6+\dots)}=\frac1u\left(1+\frac{u^2}{3}+\dots\right).$$

The current starts as $I=G_0V$, where $G_0=dI/dV$ at $V=0$. The leading term of the noise is

$$S\to 2eG_0V\,\frac{2kT}{eV}=4kTG_0 ,$$

which is Johnson noise. If the junction is ohmic, $2eI=2eG_0V=4kTG_0u$ at every bias, and

$$S=4kTG_0\,u\coth u=4kTG_0\left(1+\frac{u^2}{3}+\dots\right).$$

For large positive bias, expanding $(1+e^{-2u})/(1-e^{-2u})$ in the small exponential gives

$$S\simeq 2eI\left(1+2e^{-eV/kT}\right),$$

so the approach to shot noise is exponential. The excess over $2eI$ is 1 % when $(1+q)/(1-q)=1.01$ with $q=e^{-eV/kT}$. This gives $q=0.01/2.01=1/201$ and $V=(kT/e)\ln 201$. At 300 K, where $kT/e=25.85$ mV, that is 137 mV.

Johnson noise and shot noise are two limits of one counting process, so they are not to be added as separate sources. The correct division follows from $\Gamma_++\Gamma_-=(\Gamma_+-\Gamma_-)+2\Gamma_-$:

$$S=2eI+4e^2\Gamma_- .$$

At $V=0$ the second term is the whole Johnson noise. For an energy-independent $g=G$, the integral of $f_L-f_R$ is $eV$, so $\Gamma_+-\Gamma_-=GV/e$, and the fixed ratio of the rates gives

$$\Gamma_+=\frac{GV/e}{1-e^{-eV/kT}},\qquad \Gamma_-=\frac{GV/e}{e^{eV/kT}-1}.$$

The backward rate falls from $GkT/e^2$ at zero bias towards zero. Adding a constant $4kTG$ to $2eI$ would keep return crossings that the bias has suppressed.

The Poisson assumption itself needs weak transmission. To see what changes in an open channel, consider non-interacting electrons arriving at the barrier as a sequence of attempts, at a rate $dE/h$ per channel and spin in the energy window $dE$. Let $\tau$ be the transmission probability. If both incoming states are filled, or both empty, no net charge passes. With the occupations included, an attempt transfers $+1$ or $-1$ electron with probabilities

$$p_+=\tau f_L(1-f_R),\qquad p_-=\tau f_R(1-f_L).$$

The mean square is $p_++p_-$ and the mean is $p_+-p_-=\tau(f_L-f_R)$. The variance per attempt is therefore

$$p_++p_--\tau^2(f_L-f_R)^2 .$$

The Poisson result keeps the first two terms. For constant $\tau$, the rates just found show that $p_++p_-$ integrates to $\tau eV\coth u$. For the last term use the identity

$$(f_L-f_R)^2=f_L(1-f_R)+f_R(1-f_L)-f_L(1-f_L)-f_R(1-f_R).$$

Because $f(1-f)=-kT\,df/dE$, each of the last two products integrates to $kT$. Thus

$$\int(f_L-f_R)^2dE=eV\coth u-2kT .$$

Dividing $\tau^2$ times this integral by $\tau eV\coth u$ gives the fraction by which the true noise lies below the Poisson value:

$$\tau\left(1-\frac{1}{u\coth u}\right).$$

It tends to $\tau$ at high bias, where $S\to2eI(1-\tau)$, and to zero at $V=0$. In this non-interacting model Johnson noise thus holds at any transmission, while full shot noise does not.

This attempt picture was tested against the quantum evolution of free fermions on two joined chains of 200 sites each. In units of the hopping energy, $kT=0.1$ and $eV=0.2$, so $u=1$ and $\coth u=1.313$. The ratio of the growth rates of charge variance and mean, which equals $S/2eI$, came out as 1.310 for a link with $\tau=0.010$ at the band centre. The estimate is $1.313\,(1-0.010\times0.238)=1.310$. For a link with $\tau=0.64$ the evolution gave 1.113, against $1.313\,(1-0.64\times0.238)=1.113$. At zero bias this open link gave the Johnson value to the five decimals printed.

For a magnetic-field sensor, take a junction in the regime of CoFeB/MgO/CoFeB: area 10 µm², barrier thickness 1.8 nm, effective barrier height 1 eV, tunnelling mass 0.4 electron masses, temperature 300 K. These are rough typical values. In the WKB approximation each transverse wavevector $k_\parallel$ has transmission

$$\tau=\exp\left(-2\int_0^d\sqrt{\frac{2m[\phi(z)-E]}{\hbar^2}+k_\parallel^2}\;dz\right),$$

where $d$ is the thickness, $m$ the tunnelling mass and $\phi(z)$ the barrier top, tilted by the bias. Then $g=(2e^2/h)\sum_{k_\parallel}\tau$, with the factor 2 for spin. Integration gives a zero-bias resistance of 933 Ω and

$$4kTG_0=1.777\times10^{-23}\ \mathrm{A^2/Hz},$$

or 4.21 pA/√Hz. Behind this noise are $1.73\times10^{14}$ crossings per second in each direction. These digits belong to the WKB model, which omits the prefactor from matching wavefunctions to the electrodes. The exact transmission of the same rectangular barrier between free-electron electrodes with Fermi energies from 0.7 to 9 eV gives 240 to 400 Ω. Currents and rates below are therefore uncertain by a factor of 2 to 4, while the ratio $S/2eI$ is unaffected.

At 50 mV, $u=50/51.70=0.967$. The rates are $\Gamma_+=3.926\times10^{14}$ and $\Gamma_-=0.568\times10^{14}$ per second, with ratio $6.92=e^{2u}$. Their difference gives

$$I=(1.602\times10^{-19}\ \mathrm{C})(3.358\times10^{14}\ \mathrm{s^{-1}})=53.8\ \mu\mathrm A,$$

and their sum gives

$$S=2e^2\,(4.493\times10^{14}\ \mathrm{s^{-1}})=2.307\times10^{-23}\ \mathrm{A^2/Hz}.$$

The formula gives the same value from the current: $2eI=1.724\times10^{-23}$ A²/Hz, multiplied by $\coth u=1.338$. The sum $2eI+4kTG_0$ would be 52 % above the correct noise power. The root noise is 4.80 pA/√Hz. Into a high-impedance amplifier, below the RC frequency, it appears across the differential resistance of 923 Ω as 4.43 nV/√Hz.

To express this as field noise, let the conductance vary linearly with the field $B$ about the midpoint between parallel and antiparallel magnetization, reaching the end states at $\pm B_s$:

$$G=G_m\left(1+p\,\frac{B}{B_s}\right).$$

The magnetoresistance ratio is $\mathrm{TMR}=G_P/G_{AP}-1=(1+p)/(1-p)-1=2p/(1-p)$, so $p=\mathrm{TMR}/(2+\mathrm{TMR})$. At fixed voltage a field changes the current by $pIB/B_s$, and the equivalent field noise is

$$b=\frac{B_s\sqrt S}{pI}.$$

With a TMR of 100 %, $p=1/3$. For $B_s=5$ mT and a bias of 50 mV,

$$b=\frac{(5\ \mathrm{mT})(4.80\ \mathrm{pA/\sqrt{Hz}})}{(1/3)(53.8\ \mu\mathrm A)}=1.34\ \mathrm{nT/\sqrt{Hz}}.$$

With $p$ and $B_s$ held fixed, the values at 10, 100 and 200 mV are 5.93, 0.83 and 0.56 nT/√Hz. At low bias $S$ is nearly constant and $b$ falls as $1/I$. At high bias $\sqrt S$ grows as $\sqrt I$, so $b$ falls as $1/\sqrt I$ and further bias buys less. These values count the tunnelling noise alone.

In a real sensor the assumption that fails first at low frequency is that of a steady barrier and steady magnetization. Their slow fluctuations produce 1/f noise, modelled here as $S_{1/f}=\alpha_H I^2/(Af)$ with $A$ the area and a rough strength $\alpha_H=10^{-9}$ µm². It equals the tunnelling noise at 12.6 kHz for 50 mV and at 71 kHz for 200 mV. At 100 Hz and 50 mV its power is 126 times larger, which raises the total field noise to about 15 nT/√Hz. The 1/f part of the field noise, $(B_s/p)\sqrt{\alpha_H/(Af)}$, does not depend on the current, so well below the corner frequency more bias brings no gain: at 100 Hz the total is still about 15 nT/√Hz at 200 mV. The strength can differ by orders of magnitude between devices, and the corner frequency moves in proportion. The model's resistance-area product, 9.3 kΩ µm², is far above that of memory cells switched by a current through the barrier, which has to be thinner there. The barrier is an effective one without spin-resolved bands, so the magnetoresistance is an input and not a result.

Thermal motion of the magnetization adds field noise even with a steady barrier. Let $m_y$ be the small magnetization component along the sensed field, as a fraction of the saturation magnetization $M_s$. Well below magnetic resonance, damping $\alpha$ opposes its motion with an effective field $(\alpha/\gamma)\,\dot m_y$, where $\gamma$ is the gyromagnetic ratio. For a free layer of volume $\Omega$, the force conjugate to $m_y$ is $M_s\Omega$ times the field, so the friction coefficient is $M_s\Omega\alpha/\gamma$. The force noise is $4kT$ times this coefficient; dividing by $(M_s\Omega)^2$ gives

$$S_B=\frac{4kT\alpha}{\gamma M_s\Omega}.$$

For $\alpha=0.01$, $M_s=1$ MA/m and a layer 3 nm thick, this is 0.18 nT/√Hz. Added in quadrature, it raises the field noise by about 1 % at 50 mV and 5 % at 200 mV.

Bias also lowers the magnetoresistance. If TMR falls linearly to half its value at 0.5 V, $p$ drops by 3 % at 50 mV and by 14 % at 200 mV; the latter raises 0.56 to about 0.66 nT/√Hz. At 100 Hz, where 1/f noise dominates, the same drop makes the total rise from 15.6 nT/√Hz at 50 mV to 17.5 nT/√Hz at 200 mV. Heating through 100 nm of underlying silica, without lateral spreading, is estimated at 0.3 K at 200 mV. If the right electrode, which receives the net electron flow, were 10 K hotter, the noise at 50 mV would be 1.5 % above the formula evaluated at 300 K with the actual current.

The remaining conditions hold with room to spare in this model. Finite transmission lowers the noise by about one part in a million at 50 mV. A pinhole would matter more: for energy-independent transmissions, one carrying a fraction $w$ of the current reduces the noise by the fraction $w\tau(1-1/(u\coth u))$. The model also assumes direct tunnelling. Current that passes in two steps through a localized state in the oxide is not Poissonian even when each step is weak, because the state must empty before the next electron enters. For a narrow level midway between the two electrochemical potentials and coupled equally to both sides, the noise of that current is 17 % below the formula at 50 mV and close to half of it at 200 mV. The RC frequency is 354 MHz, where $hf/kT$ is only $6\times10^{-5}$, so a classical spectrum suffices. One electron changes the junction voltage by 0.33 µV, far below $kT/e$, so a single crossing barely changes the rates. The crossings stay independent if a low-impedance source holds the voltage fixed, and $S$ is the current noise in that case. If the junction is instead fed and read through high impedances, the small voltage changes add up over an RC time and nearly cancel the low-frequency fluctuations of the current. The noise then appears as the voltage noise calculated above. The oxide field at 200 mV is 1.1 MV/cm, against a breakdown field of roughly 10 MV/cm. The numerical output lists the noise at each bias with these estimates.

## Numbers as computed

```
chain: kT 0.1, bias 0.2 (hopping units), coth = 1.3130
chain weak link: transmission 0.0100, var/mean 1.3099
chain strong link: transmission 0.640, var/mean 1.1126
  binomial prediction 1.1126
chain zero bias: variance rate/(2kTG) = 1.00000
random events: S/2eI = 1.304, coth(1) = 1.313
junction: T 300 K, area 10 um2, MgO 1.8 nm
  barrier 1.0 eV, mass 0.4 m_e
kT/e = 25.85 mV, 2kT/e = 51.70 mV
zero-bias resistance = 932.5 ohm
resistance-area product = 9.33 kohm um2
V=0: each rate = 1.7303e+14 1/s
V=0: noise = 4.215 pA/rtHz, S = 1.7766e-23 A2/Hz
V=10 mV: I = 10.725 uA, S = 1.7990e-23 A2/Hz
  root S = 4.241 pA/rtHz, S/2eI = 5.2347
  field noise = 5.932 nT/rtHz
V=50 mV: I = 53.807 uA, S = 2.3069e-23 A2/Hz
  root S = 4.803 pA/rtHz, S/2eI = 1.3380
  field noise = 1.339 nT/rtHz
V=100 mV: I = 108.768 uA, S = 3.6341e-23 A2/Hz
  root S = 6.028 pA/rtHz, S/2eI = 1.0427
  field noise = 0.831 nT/rtHz
V=200 mV: I = 227.000 uA, S = 7.2802e-23 A2/Hz
  root S = 8.532 pA/rtHz, S/2eI = 1.0009
  field noise = 0.564 nT/rtHz
50 mV: forward 3.9259e+14 1/s, backward 5.6752e+13 1/s
50 mV: rate ratio = 6.9177, eV/2kT = 0.9670
50 mV: 2eI = 1.7242e-23 A2/Hz
50 mV: adding 2eI and 4kTG0 overstates S by 51.8 %
50 mV: dV/dI = 922.7 ohm, voltage noise 4.432 nV/rtHz
S within 1 % of 2eI above 137.1 mV
TMR 100 %, swing p 0.3333, field range 5 mT
neglected effects (rough inputs):
1/f strength 1e-09 um2; damping 0.01, Ms 1.0 MA/m, free layer 3 nm
thermal magnetic noise = 0.177 nT/rtHz
50 mV: 1/f corner 12.6 kHz, swing loss 3.4 %
  heating 0.019 K, finite-transmission loss 9.6e-07
  oxide field 0.28 MV/cm (breakdown roughly 10)
200 mV: 1/f corner 70.8 kHz, swing loss 14.3 %
  heating 0.324 K, finite-transmission loss 3.5e-06
  oxide field 1.11 MV/cm (breakdown roughly 10)
one electrode 10 K hotter, 50 mV: S off by 1.49 %
capacitance 0.482 pF, RC frequency 354 MHz
hf/kT at RC frequency = 5.7e-05
one-electron voltage step e/C = 0.332 uV
```
